# Surface Optical Phonons and the Image Potential of an External Electron

## Result

An electron of charge \(-e\) sits at \(\mathbf r=(\boldsymbol\rho,z)\), \(z>0\), in vacuum above a polar crystal that fills \(z<0\). Let \(\varepsilon_v\) be the vacuum permittivity and

\[
K=\frac{e^2}{4\pi\varepsilon_v},\qquad \beta(\varepsilon)=\frac{\varepsilon-1}{\varepsilon+1},\qquad \Delta\beta=\beta(\varepsilon_0)-\beta(\varepsilon_\infty),
\]

with \(\varepsilon_0\) and \(\varepsilon_\infty\) the static and high-frequency dielectric constants.

**Assumptions.** The crystal is isotropic and harmonic, with one infrared-active mode of transverse frequency \(\omega_{TO}\). Its response is local and unretarded, its electrons follow instantaneously, and the external electron does not overlap it. In-plane waves are periodic on an area \(A\to\infty\); the single term \(\mathbf q=0\) is dropped.

**Theorem.** (a) Apart from bulk phonons, which do not couple, the Hamiltonian is

\[
H=\frac{p^2}{2m}-\frac{K\beta(\varepsilon_\infty)}{4z}+\sum_{\mathbf q}\hbar\omega_s a^\dagger_{\mathbf q}a_{\mathbf q}+\sum_{\mathbf q}\Gamma_q e^{-qz}e^{i\mathbf q\cdot\boldsymbol\rho}\,(a_{\mathbf q}+a^\dagger_{-\mathbf q}),
\]

\[
\omega_s^2=\omega_{TO}^2\,\frac{\varepsilon_0+1}{\varepsilon_\infty+1},\qquad \Gamma_q^2=\frac{\pi K\hbar\omega_s\,\Delta\beta}{Aq}.
\]

(b) For an electron held at a fixed point (no recoil), the phonons lower every energy level by the same amount,

\[
\Delta(z)=\frac{K\Delta\beta}{4z}.
\]

The phonon shift \(-\Delta\) is thus the static image potential minus the high-frequency one. The phonons supply this difference alone; the electronic image potential is a separate term in \(H\).

## Lemma 1: the lattice and its energy

Let \(\mathbf w\) be the lattice displacement scaled so that the kinetic energy density is \(\tfrac12\dot{\mathbf w}^2\). With \(\mathbf E=-\nabla\phi\), and \(\varepsilon_b=\varepsilon_\infty\) inside and 1 outside, take

\[
L=\int_{z<0}\!\left[\tfrac12\dot{\mathbf w}^2-\tfrac12\omega_{TO}^2\mathbf w^2+\gamma\,\mathbf w\cdot\mathbf E\right]+\int\left[\tfrac12\varepsilon_v\varepsilon_bE^2-\varrho\phi\right].
\]

Varying \(\phi\) gives \(\nabla\cdot\mathbf D=\varrho\) with \(\mathbf D=\varepsilon_v\varepsilon_b\mathbf E+\gamma\mathbf w\). Varying \(\mathbf w\) gives \(\ddot{\mathbf w}=-\omega_{TO}^2\mathbf w+\gamma\mathbf E\). At frequency \(\omega\), \(\mathbf w=\gamma\mathbf E/(\omega_{TO}^2-\omega^2)\), so

\[
\varepsilon(\omega)=\varepsilon_\infty+\frac{\gamma^2}{\varepsilon_v(\omega_{TO}^2-\omega^2)},\qquad \gamma^2=\varepsilon_v(\varepsilon_0-\varepsilon_\infty)\,\omega_{TO}^2,
\]

where the second relation follows from \(\varepsilon(0)=\varepsilon_0\).

Now eliminate \(\phi\). Multiplying \(\nabla\cdot\mathbf D=\varrho\) by \(\phi\) and integrating by parts gives \(\int\mathbf D\cdot\mathbf E=\int\varrho\phi\). The potential energy is therefore

\[
U=\tfrac12\omega_{TO}^2\!\int\mathbf w^2-\tfrac12\gamma\!\int\mathbf w\cdot\mathbf E+\tfrac12\!\int\varrho\phi .
\]

Split \(\phi=\phi_e+\phi_w\), with sources \(\varrho\) and \(\mathbf w\) respectively. Testing the equation of \(\phi_w\) with \(\phi_e\), and the reverse, gives

\[
\int(\varepsilon_v\varepsilon_b\mathbf E_w+\gamma\mathbf w)\cdot\mathbf E_e=0,\qquad \int\varepsilon_v\varepsilon_b\mathbf E_e\cdot\mathbf E_w=\int\varrho\phi_w .
\]

Hence \(\gamma\int\mathbf w\cdot\mathbf E_e=-\int\varrho\phi_w\). The two cross terms in \(U\) are equal halves, and together they give

\[
U_{\rm int}=\int\varrho\phi_w=-e\,\phi_w(\mathbf r)=-\gamma\int\mathbf w\cdot\mathbf E_e. \tag{1}
\]

The remaining term \(\tfrac12\int\varrho\phi_e\) is the electron's energy above a medium of constant \(\varepsilon_\infty\).

## Lemma 2: the image law

Above a medium of constant \(\varepsilon\), put the electron at height \(z_0\). The \(\mathbf q\) component of its potential, up to an in-plane phase, is

\[
\phi=-\frac{e}{2\varepsilon_vAq}\times
\begin{cases}e^{-q|z-z_0|}-r\,e^{-q(z+z_0)},&z>0,\\ T\,e^{q(z-z_0)},&z<0.\end{cases}
\]

Continuity of \(\phi\) at \(z=0\) requires \(1-r=T\), and continuity of \(D_z\) requires \(1+r=\varepsilon T\). Thus \(r=\beta(\varepsilon)\). Half the charge times the reflected potential, summed with \(\sum_{\mathbf q}\to\frac{A}{2\pi}\int q\,dq\), gives

\[
-\frac{e^2\beta}{4\varepsilon_vA}\,\frac{A}{2\pi}\int_0^\infty e^{-2qz_0}\,dq=-\frac{e^2\beta}{16\pi\varepsilon_vz_0}=-\frac{K\beta(\varepsilon)}{4z_0}.
\]

With \(\varepsilon=\varepsilon_\infty\) this is the second term of \(H\). The free self-energy, independent of \(z_0\), is dropped.

## Lemma 3: only the surface modes couple

Any \(\mathbf w\) splits into three parts. First solve \(\nabla^2f=\nabla\cdot\mathbf w\) with \(f=0\) on the surface. The remainder \(\mathbf w-\nabla f\) is divergence-free. Next solve \(\nabla^2h=0\) with \(\partial_zh\) equal to the normal component of that remainder on the surface. What is left, \(\mathbf t\), has \(\nabla\cdot\mathbf t=0\) and \(t_z=0\) there.

- For \(\mathbf w=\nabla f\), the choice \(\phi_w=\gamma f/(\varepsilon_v\varepsilon_\infty)\) inside and zero outside makes \(\mathbf D=0\) everywhere. Then \(\mathbf E=-\gamma\mathbf w/(\varepsilon_v\varepsilon_\infty)\) and \(\omega^2=\omega_{TO}^2\varepsilon_0/\varepsilon_\infty\): these are bulk longitudinal modes.
- For \(\mathbf w=\mathbf t\) there is no polarization charge, so \(\phi_w=0\) and \(\omega=\omega_{TO}\).

Inside the crystal \(\nabla^2\phi_e=0\). The overlaps needed in (1) are therefore

\[
\int\nabla f\cdot\nabla\phi_e=\oint f\,\partial_z\phi_e-\int f\,\nabla^2\phi_e=0,\qquad
\int\mathbf t\cdot\nabla\phi_e=\oint\phi_e\,t_z-\int\phi_e\,\nabla\cdot\mathbf t=0 .
\]

Both bulk families decouple from the electron, which leaves the harmonic part \(\nabla h\). With \(h\) in place of \(\phi_e\) the same two integrals vanish, and likewise \(\int\mathbf t\cdot\nabla f=0\), so the three parts are mutually orthogonal. Each part produces a field inside the crystal that is proportional to itself (zero for \(\mathbf t\); for \(\nabla h\) this is shown below), so the lattice energy has no cross terms either. This uses the fact that the charge is outside the crystal.

## Proof of part (a)

Take \(\mathbf w=-\nabla[X e^{qz+i\mathbf q\cdot\boldsymbol\rho}]\) and \(\phi_w=\varphi\,e^{-q|z|+i\mathbf q\cdot\boldsymbol\rho}\). At \(z=0\) continuity of \(D_z\) reads

\[
\varepsilon_vq\varphi=-\varepsilon_v\varepsilon_\infty q\varphi-\gamma qX\quad\Rightarrow\quad \varphi=-\frac{\gamma X}{\varepsilon_v(1+\varepsilon_\infty)} .
\]

Inside, \(\mathbf E\) is then \(-\gamma\mathbf w/[\varepsilon_v(1+\varepsilon_\infty)]\), and the equation of motion gives

\[
\omega_s^2=\omega_{TO}^2+\frac{\gamma^2}{\varepsilon_v(1+\varepsilon_\infty)}=\omega_{TO}^2\left[1+\frac{\varepsilon_0-\varepsilon_\infty}{1+\varepsilon_\infty}\right]=\omega_{TO}^2\frac{1+\varepsilon_0}{1+\varepsilon_\infty}.
\]

The in-plane and normal derivatives contribute equally to the norm,

\[
\int_{z<0}|\nabla e^{qz+i\mathbf q\cdot\boldsymbol\rho}|^2=A\int_{-\infty}^0 2q^2e^{2qz}dz=Aq .
\]

The kinetic energy is thus \(\tfrac12\sum_{\mathbf q}Aq|\dot X_{\mathbf q}|^2\), with \(X_{-\mathbf q}=X^*_{\mathbf q}\) because \(\mathbf w\) is real. Each mode is an oscillator of mass \(Aq\), so

\[
X_{\mathbf q}=\sqrt{\frac{\hbar}{2Aq\,\omega_s}}\;(a_{\mathbf q}+a^\dagger_{-\mathbf q}).
\]

By (1) the interaction is \(-e\phi_w(\mathbf r)\). The two minus signs cancel, and

\[
\Gamma_q=\frac{e\gamma}{\varepsilon_v(1+\varepsilon_\infty)}\sqrt{\frac{\hbar}{2Aq\,\omega_s}} .
\]

Square this, insert \(\gamma^2\), and replace \(\omega_{TO}^2\) by \(\omega_s^2(1+\varepsilon_\infty)/(1+\varepsilon_0)\):

\[
\Gamma_q^2=\frac{e^2\hbar\omega_s}{2\varepsilon_vAq}\,\frac{\varepsilon_0-\varepsilon_\infty}{(1+\varepsilon_0)(1+\varepsilon_\infty)} .
\]

Over the common denominator, the numerator of \(\Delta\beta\) is \((\varepsilon_0-1)(\varepsilon_\infty+1)-(\varepsilon_\infty-1)(\varepsilon_0+1)=2(\varepsilon_0-\varepsilon_\infty)\). The last fraction is therefore \(\Delta\beta/2\), and \(e^2/(4\varepsilon_v)=\pi K\) gives the stated \(\Gamma_q^2\). ∎

## Proof of part (b)

Hold \(\mathbf r\) fixed and drop the kinetic energy. Relabelling \(\mathbf q\to-\mathbf q\) in the creation terms makes the coupling \(\sum\Gamma_qe^{-qz}(e^{i\mathbf q\cdot\boldsymbol\rho}a_{\mathbf q}+{\rm h.c.})\). Define

\[
b_{\mathbf q}=a_{\mathbf q}+\alpha_{\mathbf q},\qquad \alpha_{\mathbf q}=\frac{\Gamma_qe^{-qz}}{\hbar\omega_s}\,e^{-i\mathbf q\cdot\boldsymbol\rho} .
\]

Completing the square, the phonon part of \(H\) becomes \(\sum\hbar\omega_s b^\dagger_{\mathbf q}b_{\mathbf q}-\sum\hbar\omega_s|\alpha_{\mathbf q}|^2\). The \(b_{\mathbf q}\) obey the same commutation rules as the \(a_{\mathbf q}\), so every level drops by

\[
\Delta=\sum_{\mathbf q}\frac{\Gamma_q^2e^{-2qz}}{\hbar\omega_s}=\frac{A}{2\pi}\int_0^\infty q\,dq\,\frac{\pi K\Delta\beta}{Aq}\,e^{-2qz}=\frac{K\Delta\beta}{2}\cdot\frac1{2z}=\frac{K\Delta\beta}{4z}. \qquad ∎
\]

No expansion in the coupling was made. Since all levels move together, the free energy shifts by \(-\Delta\) at any temperature, for fixed material constants.

**Remark 1 (energy budget).** In the new ground state \(\langle a_{\mathbf q}\rangle=-\alpha_{\mathbf q}\). The interaction energy is \(-2\Delta\), the lattice energy has risen by \(\Delta\), and the net change is \(-\Delta\). The mean phonon number in the cloud is \(\sum|\alpha_{\mathbf q}|^2=\Delta/\hbar\omega_s\).

**Remark 2 (the fast limit).** A source varying at frequency \(\omega\) is reflected with \(\beta(\varepsilon(\omega))=1-2/[\varepsilon(\omega)+1]\). Since \(\varepsilon(\omega)+1=(\varepsilon_\infty+1)(\omega_s^2-\omega^2)/(\omega_{TO}^2-\omega^2)\),

\[
\beta(\varepsilon(\omega))=1-\frac{2(\omega_{TO}^2-\omega^2)}{(\varepsilon_\infty+1)(\omega_s^2-\omega^2)}=\beta(\varepsilon_\infty)+\Delta\beta\,\frac{\omega_s^2}{\omega_s^2-\omega^2}. \tag{2}
\]

The last step writes \(\omega_{TO}^2-\omega^2=(\omega_s^2-\omega^2)-(\omega_s^2-\omega_{TO}^2)\) and uses \(2(\omega_s^2-\omega_{TO}^2)/(\varepsilon_\infty+1)=\Delta\beta\,\omega_s^2\). For \(\omega\gg\omega_s\) the phonon term vanishes and the electronic image remains; at \(\omega=0\) the full static image returns.

## Proposition: when recoil may be neglected

For a slow electron with phonon occupation \(n\), the leading correction to the potential is

\[
\delta E=(2n+1)\frac{K\Delta\beta\,\ell^2}{4z^3},\qquad \ell^2=\frac{\hbar}{2m\omega_s}. \tag{3}
\]

Relative to \(\Delta\) this is \((2n+1)(\ell/z)^2\), so for a free or softly held electron, with level spacings small beside \(\hbar\omega_s\), the recoil-free limit requires \(z\gg\ell\). A stiff support suppresses recoil: in an isotropic harmonic trap of frequency \(\Omega\) the relative loss at \(n=0\) is about \((\ell/z)^2\,\omega_s/(\omega_s+\Omega)\).

**Proof.** Let \(S=\sum(\alpha^*_{\mathbf q}a_{\mathbf q}-\alpha_{\mathbf q}a^\dagger_{\mathbf q})\). The transformation \(e^{-S}He^{S}\) shifts \(a_{\mathbf q}\) to \(a_{\mathbf q}-\alpha_{\mathbf q}(\mathbf r)\) and removes the coupling as before. Because \(\alpha_{\mathbf q}\) depends on position, the momentum becomes

\[
\mathbf p+\boldsymbol{\mathcal A},\qquad \boldsymbol{\mathcal A}=-i\hbar\sum_{\mathbf q}(\nabla\alpha^*_{\mathbf q}\,a_{\mathbf q}-\nabla\alpha_{\mathbf q}\,a^\dagger_{\mathbf q}) .
\]

The commutator also yields a pure number proportional to \(\sum\mathbf q|\alpha_{\mathbf q}|^2\), which vanishes by isotropy. The diagonal part of \(\mathcal A^2/2m\) is

\[
\delta E=\frac{\hbar^2}{2m}(2n+1)\sum_{\mathbf q}|\nabla\alpha_{\mathbf q}|^2,\qquad |\nabla\alpha_{\mathbf q}|^2=2q^2|\alpha_{\mathbf q}|^2 ,
\]

with equal shares from in-plane and normal recoil. The sum equals \((K\Delta\beta/\hbar\omega_s)\int_0^\infty q^2e^{-2qz}dq=K\Delta\beta/(4\hbar\omega_sz^3)\), and \(\hbar^2/(2m\hbar\omega_s)=\ell^2\) gives (3). ∎

**Next term at \(n=0\).** The term \(\boldsymbol{\mathcal A}\cdot\mathbf p/m\) creates one phonon. For an electron at rest in the plane, second-order perturbation theory gives about \(-(\hbar^2/m^2)\sum q^2|\alpha_{\mathbf q}|^2\langle p_z^2\rangle/\hbar\omega_s\), if \(\alpha_{\mathbf q}\) varies little over the wave packet and electronic excitation energies are small beside \(\hbar\omega_s\). Relative to \(\delta E\) this is \(-\langle p_z^2\rangle/(m\hbar\omega_s)\). A Gaussian packet of rms width \(\sigma\) has \(\langle p_z^2\rangle=\hbar^2/4\sigma^2\), so the ratio is \(-\ell^2/2\sigma^2\).

**In-plane thermal motion.** Without recoil, an electron moving at velocity \(\mathbf v\) drives wave \(\mathbf q\) at frequency \(\mathbf q\cdot\mathbf v\). Expanding (2) multiplies its phonon part by \(1+(\mathbf q\cdot\mathbf v)^2/\omega_s^2\). The thermal mean of \((\mathbf q\cdot\mathbf v)^2\) is \(q^2k_BT/m\), and the mean of \(q^2\) with weight \(e^{-2qz}\) is \(1/(2z^2)\). The shift thus deepens by the relative amount \((\ell/z)^2k_BT/\hbar\omega_s\), to leading order.

## Example: an electron outside lithium fluoride

Rough typical values for LiF are \(\varepsilon_0=9.0\), \(\varepsilon_\infty=1.9\) and \(\hbar\omega_{TO}=38\) meV. The electron is held at \(z=10\) nm at 300 K. Then

\[
\hbar\omega_s=38\sqrt{10/2.9}=70.6\ \text{meV},\qquad \Delta\beta=0.800-0.310=0.490 .
\]

With \(K=1440\) meV nm, the phonon shift is \(-1440\times0.490/40=-17.6\) meV. The electronic image gives \(-11.2\) meV and the static total is \(-28.8\) meV. The cloud holds \(17.6/70.6=0.25\) phonons. The static image field is 0.029 MV/cm.

The recoil length is \(\ell=0.735\) nm, so \((\ell/z)^2\) is 0.5 % at 10 nm, 2 % at 5 nm and 13.5 % at 2 nm. Closer in, the recoil-free law loses its basis for a free or softly held electron. A stiffly held charge still obeys it: at 2 nm, in a trap of rms width 0.2 nm in all three directions, the loss is only about 1 %.

A second-order calculation in the coupling measures the recoil loss at zero temperature. The electron is bound along \(z\) by a harmonic trap centred at 10 nm with rms width 1.5 nm; in the plane it is free and initially at rest. The packet is kept fixed: the holding potential is assumed to offset the image potential, so that the total potential along \(z\) is harmonic. This matters. If a trap of the same stiffness were simply added to the static image potential, the packet would move about 1 nm towards the surface and the phonon shift would deepen by more than 1 meV. The barrier towards the surface would then be only about 27 meV above the bottom of the well and about 20 meV above the lowest level, less than \(k_BT\) at 300 K. The recoil-free mean is \(-18.054\) meV and the shift with motion is \(-17.957\) meV, a loss of 0.097 meV. Formula (3), averaged over the trap, gives 0.111 meV. The next term reduces that by an estimated fraction \(0.735^2/(2\times1.5^2)=0.12\), to roughly 0.10 meV. The closeness to the computed loss is partly luck, because two neglected effects oppose each other. The variation of \(\alpha_{\mathbf q}\) across the packet raises the fraction to about 0.16. The level spacing of the trap, \(\hbar\omega_s\ell^2/\sigma^2\approx17\) meV or about a quarter of \(\hbar\omega_s\), and higher recoil terms lower it again. For a particle twenty times heavier in a trap of the same width, the ratio of the computed loss to the \(n=0\) form of (3) is 0.992 at \(n=0\) and 1.992 at \(n=0.5\), which confirms the factor \(2n+1\).

At 300 K the LiF surface phonon has \(n=0.07\), which raises the recoil term by 14 %. In-plane thermal motion deepens the shift by 0.21 % in the full Maxwell average; the leading formula gives \(0.0054\times25.85/70.56=0.20\) %. Thermal motion along \(z\), where the trap allows it, acts in two ways. It widens the packet, in the total harmonic potential assumed above from 1.5 to about 2.7 nm rms, which raises the mean of \(1/z\) and so deepens the recoil-free mean itself by several per cent. Measured from that new mean, the motion deepens the shift by only a few tenths of a per cent. The net recoil loss at 300 K, counted in the same way, is then about 0.07 to 0.08 meV, below the \(1.14\times0.111\approx0.13\) meV that the factor \(2n+1\) alone suggests. This figure is uncertain by about 0.02 meV, because the tail of the warm packet reaches the surface and the result depends on where it is cut off.

**The real surface.** The inputs are typical of LiF but rough. Raising \(\varepsilon_\infty\) by 10 % changes \(\beta(\varepsilon_\infty)\) by about \(2\times0.19/2.9^2=0.045\), and so lowers the phonon part by 9 %; this outweighs the recoil and in-plane thermal corrections computed here at 10 nm. A real surface also has no sharp dielectric edge. Moving the image plane by half a layer spacing, roughly 0.1 nm, changes the energies by 1 %. Waves with \(q<\omega_s/c\), for which the phonon mixes strongly with light, carry 0.7 % of the shift; for a charge at rest the electrostatic total is unaffected. Holding the electron is a strong idealization: released from rest in the static image potential, it would reach the surface in about 156 fs, fewer than three phonon periods of 58.6 fs. The energies above therefore describe a supported charge, not a free fall. Surface charges, steps and defects are left out, and their effect is not estimated.

The numerical output also compares the coupling with a direct diagonalization of a discretized half-space, using the same dielectric constants and a grid step of \(0.04/q\); the ratio of the two is 0.9998.

## Numbers as computed

```
INPUTS (rough values for LiF)
eps0 = 9.0, eps_inf = 1.9
TO phonon energy = 38.0 meV
height = 10.0 nm, temperature = 300 K
trap width (rms) = 1.5 nm
layer spacing = 0.2 nm
COUPLING
K = 1439.96 meV nm
beta(eps0) = 0.8000
beta(eps_inf) = 0.3103
delta beta = 0.4897
surface phonon energy = 70.56 meV
A q |Gamma|^2 = 1.5631e+05 meV^2 nm
recoil length l = 0.735 nm
IMAGE ENERGIES (meV): electronic, phonon, static; (l/z)^2
z =  2.0 nm:   -55.86   -88.14  -144.00  0.1350
z =  5.0 nm:   -22.34   -35.25   -57.60  0.0216
z = 10.0 nm:   -11.17   -17.63   -28.80  0.0054
z = 20.0 nm:    -5.59    -8.81   -14.40  0.0013
phonon part by mode integral, z = 10 nm: -17.627 meV
mean phonon number of cloud = 0.250
static image field = 0.0288 MV/cm
NEGLECTED EFFECTS at the example height
trap: recoil-free mean shift = -18.054 meV
trap: shift with full motion = -17.957 meV
trap: leading recoil term = 0.1108 meV
trap: actual recoil loss = 0.0969 meV
thermal energy = 25.85 meV
phonon occupation n = 0.0698
thermal recoil factor 2n+1 = 1.140
in-plane thermal motion, gain = 0.206 %
image plane off by half a layer = 1.00 %
share of shift from q < w_s/c = 0.71 %
trapped electron inside crystal, probability = 1.3e-11
fall time if not held = 156 fs
surface phonon period = 58.6 fs
TEST VALUES
grid / formula surface frequency = 1.000000
grid / formula coupling = 0.99984
bulk-mode share of coupling = 0e+00
box sum / image difference = 0.99996
recoil / leading law, heavy, n=0 = 0.9920
recoil / leading law, heavy, n=0.5 = 1.9921
```
